# Paired transmission eigenvalues of a time-reversal-invariant filament with spin-orbit coupling: verification in Python

```python
"""
Result under test: for a filament whose Hamiltonian commutes with time reversal
Theta = -i sigma_y K (Theta^2 = -1), the scattering matrix S is antisymmetric
when outgoing modes are the time reverses of incoming modes. Transmission
eigenvalues (of t^dagger t) below 1 then have even multiplicity; the
multiplicity of the value 1 has the parity of the number of lead channels.
Symbols: r, t = reflection and transmission blocks for incidence from the left,
T = transmission eigenvalue, G = conductance, F = Fano factor of shot noise.
Model: cubic tight-binding filament, one orbital and two spins per atom,
bond spin-orbit terms i*lambda*n.sigma; leads without spin-orbit coupling.
Energies in eV, lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# ---------- inputs (rough typical values) ----------
NX, NY, NZ = 8, 3, 2            # atoms along and across the filament
SPACING = 0.3                   # nm
HOP = 1.0                       # eV
SOC = 0.2                       # eV
DISORDER = 0.3                  # eV, half-width of random site energies
E_FERMI = -2.0                  # eV, from the site level of the metal
BARRIER = 3.0                   # eV, AlN band edge above the Fermi level
SITE_ALN = BARRIER + E_FERMI + 6 * HOP   # site energy giving that band edge
NECK_SLICES = (3, 4)
V_READ = 0.1                    # V
TEMPERATURE = 358.0             # K
EXCHANGE = 0.5                  # eV, half of the exchange splitting
EP_COUPLING = 0.4               # electron-phonon coupling constant
MASS_ALN = 0.3                  # tunnelling mass / electron mass
CELL_SIDE = 20.0                # nm
BREAKDOWN = 10.0                # MV/cm

KT = const.k * TEMPERATURE / const.e
HBAR_EV_FS = const.hbar / const.e * 1e15
G_SPIN = const.e**2 / const.h * 1e6      # microsiemens, one spin channel
MU_B = const.value('Bohr magneton in eV/T')

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
I2 = np.eye(2)
FLIP = np.array([[0.0, -1.0], [1.0, 0.0]])   # -i sigma_y

rng = np.random.default_rng(7)
site_noise = rng.uniform(-DISORDER, DISORDER, (NX, NY, NZ))
bond_axis = rng.normal(size=(NX, NY, NZ, 3, 3))
bond_axis /= np.linalg.norm(bond_axis, axis=-1, keepdims=True)


def site(x, y, z):
    return (x * NY + y) * NZ + z


def hamiltonian(soc=SOC, tesla=0.0, exchange=0.0, bias=0.0):
    """Filament Hamiltonian; magnetic field along the filament axis."""
    dim = 2 * NX * NY * NZ
    ham = np.zeros((dim, dim), complex)
    flux_phase = const.e * tesla * (SPACING * 1e-9)**2 / const.hbar
    for x in range(NX):
        for y in range(NY):
            for z in range(NZ):
                i = 2 * site(x, y, z)
                level = site_noise[x, y, z] + bias * (0.5 - x / (NX - 1))
                if x in NECK_SLICES and y != 1:
                    level += SITE_ALN
                ham[i:i+2, i:i+2] = (level * I2 + MU_B * tesla * SX
                                     + exchange * SZ)
                steps = ((1, 0, 0), (0, 1, 0), (0, 0, 1))
                for d, (dx, dy, dz) in enumerate(steps):
                    if x + dx >= NX or y + dy >= NY or z + dz >= NZ:
                        continue
                    j = 2 * site(x + dx, y + dy, z + dz)
                    n = bond_axis[x, y, z, d]
                    hop = -HOP * I2 + 1j * soc * (n[0]*SX + n[1]*SY + n[2]*SZ)
                    if d == 1:
                        hop = hop * np.exp(1j * flux_phase * z)
                    ham[j:j+2, i:i+2] = hop
                    ham[i:i+2, j:j+2] = hop.conj().T
    return ham


def chain(n):
    return -HOP * (np.eye(n, k=1) + np.eye(n, k=-1))


lead_levels, lead_modes = np.linalg.eigh(
    np.kron(chain(NY), np.eye(NZ)) + np.kron(np.eye(NY), chain(NZ)))


def scatter(ham, energy=E_FERMI, bias=0.0):
    """Solve the Schroedinger equation with matched lead waves.
    Returns S (equal spin labels in and out), filament states, left channels."""
    dim = len(ham)
    width = 2 * NY * NZ
    matrix = energy * np.eye(dim) - ham
    sources, counts = [], []
    for start, shift in ((0, bias / 2), (dim - width, -bias / 2)):
        c = -(energy - shift - lead_levels) / (2 * HOP)
        is_open = np.abs(c) < 1
        root = np.sqrt(np.abs(1 - c**2))
        factor = np.where(is_open, c + 1j * root, c - np.sign(c) * root)
        block = slice(start, start + width)
        matrix[block, block] += HOP * np.kron(
            (lead_modes * factor) @ lead_modes.T, I2)
        flux = 2 * HOP * root[is_open]
        source = np.zeros((dim, 2 * is_open.sum()), complex)
        source[block] = np.kron(lead_modes[:, is_open] * np.sqrt(flux), I2)
        sources.append(source)
        counts.append(source.shape[1])
    w = np.hstack(sources)
    states = np.linalg.solve(matrix, 1j * w)
    return w.conj().T @ states - np.eye(w.shape[1]), states, counts[0]


def eigen_t(s, n_left):
    t = s[n_left:, :n_left]
    return np.linalg.eigvalsh(t.conj().T @ t)[::-1]


def split(values):
    return values[0::2] - values[1::2]


# ---------- scattering matrix and its antisymmetry ----------
ham0 = hamiltonian()
S, states, NL = scatter(ham0)
N = len(S)
S_K = np.kron(np.eye(N // 2), FLIP).T @ S
unitarity = np.abs(S.conj().T @ S - np.eye(N)).max()
antisym = np.abs(S_K + S_K.T).max()
antisym_spin = np.abs(S + S.T).max()
assert unitarity < 1e-10 and antisym < 1e-10
assert antisym_spin > 0.1

# time-reversed scattering state has incoming amplitudes -conj(S_K a)
a = rng.normal(size=N) + 1j * rng.normal(size=N)
reversed_state = np.kron(np.eye(len(ham0) // 2), FLIP) @ (states @ a).conj()
predicted_state = states @ (-(S_K @ a).conj())
reversal_error = np.abs(reversed_state - predicted_state).max()
assert reversal_error < 1e-9

# ---------- pairing and explicit partner vectors ----------
T = eigen_t(S, NL)
pair_gap = np.abs(split(T)).max()
between_pairs = (T[1:-1:2] - T[2::2]).min()
assert pair_gap < 1e-11 and between_pairs > 1e-9
r_K, t_K = S_K[:NL, :NL], S_K[NL:, :NL]
tt = t_K.conj().T @ t_K
values, vectors = np.linalg.eigh(tt)
partner_error = overlap = 0.0
for value, v in zip(values, vectors.T):
    w = (r_K @ v).conj() / np.sqrt(1 - value)
    partner_error = max(partner_error, np.abs(tt @ w - value * w).max())
    overlap = max(overlap, abs(np.vdot(w, v)))
    assert abs(np.linalg.norm(w) - 1) < 1e-9
assert partner_error < 1e-9 and overlap < 1e-9

# spin is not conserved, so the pairs are not just spin up and spin down
t_spin = S[NL:, :NL]
flip_weight = (np.abs(t_spin[0::2, 1::2])**2).sum() \
    + (np.abs(t_spin[1::2, 0::2])**2).sum()
flip_fraction = flip_weight / (np.abs(t_spin)**2).sum()
assert flip_fraction > 0.01
S_plain, _, _ = scatter(hamiltonian(soc=0.0))
T_plain = eigen_t(S_plain, NL)

# ---------- odd and unequal channel numbers ----------


def random_antisymmetric_unitary(n):
    q, _ = np.linalg.qr(rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)))
    return q.T @ np.kron(np.eye(n // 2), FLIP) @ q


T_odd = eigen_t(random_antisymmetric_unitary(6), 3)
assert abs(T_odd[0] - 1) < 1e-10 and abs(T_odd[1] - T_odd[2]) < 1e-10
assert T_odd[1] < 1 - 1e-6
T_unequal = eigen_t(random_antisymmetric_unitary(6), 2)
assert abs(T_unequal[0] - T_unequal[1]) < 1e-10

# ---------- broken time reversal ----------
T_field = {b: eigen_t(scatter(hamiltonian(tesla=b))[0], NL)
           for b in (-1.0, 1.0, 2.0)}
assert np.abs(T_field[1.0] - T_field[-1.0]).max() < 1e-11
split_1, split_2 = split(T_field[1.0]).max(), split(T_field[2.0]).max()
sum_1, sum_2 = (T_field[b].sum() - T.sum() for b in (1.0, 2.0))
assert split_1 > 1e-8 and abs(split_2 / split_1 - 2) < 0.04
assert abs(sum_2 / sum_1 - 4) < 0.2
T_exchange = eigen_t(scatter(hamiltonian(exchange=EXCHANGE))[0], NL)
assert split(T_exchange).max() > 0.01

# ---------- conductance and shot-noise bound ----------


def fano_bound(pair_sum):
    part = pair_sum - np.floor(pair_sum)
    return part * (1 - part) / pair_sum


grid = np.linspace(0, 1, 21)
p1, p2, p3 = (g.ravel()[1:] for g in np.meshgrid(grid, grid, grid))
total = p1 + p2 + p3
fano_grid = (p1*(1-p1) + p2*(1-p2) + p3*(1-p3)) / total
excess = fano_grid - fano_bound(total)
assert excess.min() > -1e-12
for target in (0.5, 1.3, 2.4):
    assert excess[np.abs(total - target) < 1e-9].min() < 1e-12
conductance = G_SPIN * T.sum()
fano = (T * (1 - T)).sum() / T.sum()
fano_min = fano_bound(T.sum() / 2)
assert fano >= fano_min - 1e-12

# ---------- size of neglected effects ----------
energies = E_FERMI + np.linspace(-0.36, 0.36, 145)


def fermi(e, mu):
    return 1 / (np.exp((e - mu) / KT) + 1)


window = (fermi(energies, E_FERMI + V_READ / 2)
          - fermi(energies, E_FERMI - V_READ / 2))
step = energies[1] - energies[0]
assert abs(window.sum() * step / V_READ - 1) < 1e-3
g_energy = []
for e in energies:
    s_e, _, n_e = scatter(ham0, e)
    g_energy.append(eigen_t(s_e, n_e).sum())
G_average = G_SPIN * np.dot(g_energy, window) / window.sum()

S_bias, _, n_bias = scatter(hamiltonian(bias=V_READ), bias=V_READ)
T_bias = eigen_t(S_bias, n_bias)
assert np.abs(split(T_bias)).max() < 1e-11

# dwell time of the most open eigenchannel, checked by weak absorption
_, left_vectors = np.linalg.eigh(t_spin.conj().T @ t_spin)
incident = np.zeros(N, complex)
incident[:NL] = left_vectors[:, -1]
stored = np.linalg.norm(states @ incident)**2
dwell = HBAR_EV_FS * stored
eta = 1e-6
S_loss, _, _ = scatter(ham0 - 0.5j * eta * np.eye(len(ham0)))
lost = 1 - np.linalg.norm(S_loss @ incident)**2
assert abs(lost / (eta * stored) - 1) < 1e-3
phonon_time = HBAR_EV_FS / (2 * np.pi * EP_COUPLING * KT)

# leakage through the AlN around the filament, all transverse momenta
length = NX * SPACING
kappa = np.sqrt(2 * MASS_ALN * const.m_e * BARRIER * const.e) \
    / const.hbar * 1e-9
per_area = np.exp(-2 * kappa * length) / (2 * np.pi) \
    * (kappa / (2 * length) + 1 / (4 * length**2))
numeric, _ = quad(lambda k: k * np.exp(
    -2 * length * (np.sqrt(kappa**2 + k**2) - kappa)) / (2 * np.pi), 0, 40,
    points=[1, 3, 6], limit=200)
assert abs(numeric * np.exp(-2 * kappa * length) / per_area - 1) < 1e-6
leakage = 2 * G_SPIN * per_area * CELL_SIDE**2
neck_length = len(NECK_SLICES) * SPACING


def show(values):
    return ' '.join(f'{v:.6f}' for v in values)


print(f'atoms along x across: {NX} x {NY} x {NZ}; spacing {SPACING} nm')
print(f'filament length: {length:.2f} nm; neck length: {neck_length:.2f} nm')
print(f'hopping: {HOP} eV; spin-orbit term: {SOC} eV')
print(f'site disorder half-width: {DISORDER} eV')
print(f'Fermi energy from metal site level: {E_FERMI} eV')
print(f'AlN barrier: {BARRIER} eV; added AlN site energy: {SITE_ALN} eV')
print(f'channels per lead, spin counted: {NL}')
print(f'largest |S^dagger S - 1|: {unitarity:.1e}')
print(f'largest |S + S^T|, Kramers basis: {antisym:.1e}')
print(f'largest |S + S^T|, equal-spin basis: {antisym_spin:.3f}')
print(f'error of predicted time-reversed state: {reversal_error:.1e}')
print(f'T with spin-orbit coupling: {show(T)}')
print(f'largest difference within a pair: {pair_gap:.1e}')
print(f'smallest difference between pairs: {between_pairs:.2e}')
print(f'partner eigenvector error: {partner_error:.1e}')
print(f'largest overlap of vector and partner: {overlap:.1e}')
print(f'spin-flipped share of transmission (z axis): {flip_fraction:.4f}')
print(f'T without spin-orbit coupling: {show(T_plain)}')
print(f'T for 3 + 3 channels (random S): {show(T_odd)}')
print(f'T for 2 + 4 channels (random S): {show(T_unequal)}')
print(f'largest pair splitting at 1 T: {split_1:.3e}')
print(f'largest pair splitting at 2 T: {split_2:.3e}')
print(f'change of sum of T at 1 T: {sum_1:.3e}')
print(f'change of sum of T at 2 T: {sum_2:.3e}')
print(f'exchange field (half splitting): {EXCHANGE} eV')
print(f'T with exchange field: {show(T_exchange)}')
print(f'sum of T: {T.sum():.6f}')
print(f'conductance e^2/h: {G_SPIN:.4f} uS')
print(f'conductance G: {conductance:.3f} uS')
print(f'G in units of 2e^2/h: {T.sum() / 2:.5f}')
print(f'Fano factor: {fano:.5f}; lower bound from pairs: {fano_min:.5f}')
print(f'Fano bound at G = half of 2e^2/h: {fano_bound(0.5):.3f}')
print(f'read voltage: {V_READ} V; temperature: {TEMPERATURE} K')
print(f'thermal energy: {KT * 1000:.2f} meV')
print(f'G averaged over temperature and bias: {G_average:.3f} uS')
print(f'G with linear potential drop: {G_SPIN * T_bias.sum():.3f} uS')
print(f'pair difference with drop: {np.abs(split(T_bias)).max():.1e}')
print(f'dwell time, most open eigenchannel: {dwell:.3f} fs')
print(f'electron-phonon coupling constant: {EP_COUPLING}')
print(f'electron-phonon time: {phonon_time:.3f} fs')
print(f'dwell time / electron-phonon time: {dwell / phonon_time:.3f}')
print(f'AlN tunnelling mass: {MASS_ALN} m_e; cell side: {CELL_SIDE} nm')
print(f'AlN decay constant: {kappa:.3f} 1/nm')
print(f'leakage through AlN: {leakage:.2e} uS')
print(f'mean field over filament: {V_READ / length * 10:.3f} MV/cm')
print(f'field if all drops at neck: {V_READ / neck_length * 10:.3f} MV/cm')
print(f'rough AlN breakdown field: {BREAKDOWN} MV/cm')
print(f'power at read: {conductance * V_READ**2:.4f} uW')
print('checks complete')
```

Printed output:

```
atoms along x across: 8 x 3 x 2; spacing 0.3 nm
filament length: 2.40 nm; neck length: 0.60 nm
hopping: 1.0 eV; spin-orbit term: 0.2 eV
site disorder half-width: 0.3 eV
Fermi energy from metal site level: -2.0 eV
AlN barrier: 3.0 eV; added AlN site energy: 7.0 eV
channels per lead, spin counted: 6
largest |S^dagger S - 1|: 2.2e-15
largest |S + S^T|, Kramers basis: 1.5e-15
largest |S + S^T|, equal-spin basis: 1.638
error of predicted time-reversed state: 4.9e-15
T with spin-orbit coupling: 0.954312 0.954312 0.060565 0.060565 0.000612 0.000612
largest difference within a pair: 2.3e-15
smallest difference between pairs: 6.00e-02
partner eigenvector error: 4.0e-15
largest overlap of vector and partner: 1.9e-15
spin-flipped share of transmission (z axis): 0.1987
T without spin-orbit coupling: 0.958366 0.958366 0.073858 0.073858 0.000719 0.000719
T for 3 + 3 channels (random S): 1.000000 0.525904 0.525904
T for 2 + 4 channels (random S): 0.551935 0.551935
largest pair splitting at 1 T: 4.040e-05
largest pair splitting at 2 T: 8.080e-05
change of sum of T at 1 T: -9.062e-09
change of sum of T at 2 T: -3.625e-08
exchange field (half splitting): 0.5 eV
T with exchange field: 0.989196 0.816152 0.204089 0.001687 0.001070 0.000480
sum of T: 2.030980
conductance e^2/h: 38.7405 uS
conductance G: 78.681 uS
G in units of 2e^2/h: 1.01549
Fano factor: 0.09957; lower bound from pairs: 0.01502
Fano bound at G = half of 2e^2/h: 0.500
read voltage: 0.1 V; temperature: 358.0 K
thermal energy: 30.85 meV
G averaged over temperature and bias: 78.460 uS
G with linear potential drop: 78.597 uS
pair difference with drop: 8.9e-16
dwell time, most open eigenchannel: 3.575 fs
electron-phonon coupling constant: 0.4
electron-phonon time: 8.489 fs
dwell time / electron-phonon time: 0.421
AlN tunnelling mass: 0.3 m_e; cell side: 20.0 nm
AlN decay constant: 4.860 1/nm
leakage through AlN: 3.85e-07 uS
mean field over filament: 0.417 MV/cm
field if all drops at neck: 1.667 MV/cm
rough AlN breakdown field: 10.0 MV/cm
power at read: 0.7868 uW
checks complete
```
